**Darwin width of a perfect silicon reflection**

**1. Premises and conventions**

A plane monochromatic X-ray wave of vacuum wavelength λ falls from vacuum on a perfect crystal that fills a half-space behind a flat surface. The derivation uses these premises.

(a) The wave frequency ω lies far above the resonances of the electrons, so each electron responds as a free one. Absorption is set to zero.

(b) The coherent wave sees the time-averaged electron density n(r), which has the period of the lattice.

(c) One reciprocal-lattice vector H is near its Bragg condition. Every other diffracted wave is far from its own.

(d) The reflection has Bragg geometry: the diffracted beam leaves through the surface of entry.

(e) Results are of leading order in the susceptibility χ. The direction cosines of both beams, sin 2θ_B and the polarisation factor C are nonzero and are held fixed in this expansion.

Fields vary as exp(i k·r − iωt), and K = ω/c = 2π/λ. Reciprocal-lattice vectors contain the factor 2π, so |H| = 2π/d, where d is the spacing belonging to the full indices of the reflection. The unit vector N is normal to the surface and points into the crystal; z is the depth along N. SI units are used. The width is the full range of incidence angle, not half of it.

**2. From electron density to susceptibility**

A free electron of charge −e and mass m obeys m d²s/dt² = −eE, hence s = eE/(mω²). The polarisation is P = −e n s = −n e²E/(mω²). With P = ε₀χE and the classical electron radius r_e = e²/(4πε₀mc²),

χ(r) = −e² n(r)/(ε₀mω²) = −(r_e λ²/π) n(r).  (1)

Expand χ(r) = Σ_G χ_G exp(iG·r). With cell volume V and structure factor

F_G = ∫_cell n(r) exp(−iG·r) d³r,  (2)

equation (1) gives

χ_G = −r_e λ² F_G/(πV).  (3)

Because n is real, F_−H is the complex conjugate of F_H. Therefore χ_H χ_−H = |χ_H|². Because n is also nonnegative, |F_H| ≤ F_0.

**3. The two-wave equations**

Maxwell's equations for a nonmagnetic medium give

∇ × (∇ × E) = K²(1 + χ)E.  (4)

In the periodic crystal the field is a Bloch sum, E = Σ_G E_G exp(i k_G·r), with k_G = k_0 + G. Inserting it in (4) and comparing coefficients gives

k_G² E_G − k_G(k_G·E_G) = K²(E_G + Σ_G′ χ_(G−G′) E_G′).  (5)

The component of (5) along k_G has zero on its left side. The longitudinal part of E_G is thus of order χ, and it enters the transverse equations at order χ². For G other than 0 and H, the difference k_G² − K² is not small by premise (c). Those amplitudes are also of order χ, and they too act back at order χ². Two transverse amplitudes remain, E_0 and E_H.

Project them on unit polarisation vectors. If both fields are normal to the plane of the two wave vectors, the scalar product of these vectors is C = 1. If both lie in that plane, it is C = cos 2θ_B, because the wave vectors enclose the angle 2θ_B at leading order. For either polarisation,

[k_0² − K²(1 + χ_0)] E_0 = K² C χ_−H E_H,
[k_H² − K²(1 + χ_0)] E_H = K² C χ_H E_0.  (6)

**4. Wave vectors fixed by the surface**

Let K_0 be the incident wave vector in vacuum, with |K_0| = K. Continuity along the whole surface requires equal tangential components inside and outside, so

k_0 = K_0 + KεN,  k_H = K_0 + H + KεN,  (7)

where ε is of order χ and may be complex. Define

γ_0 = N·K_0/K,  γ_H = N·(K_0 + H)/K,  α = (|K_0 + H|² − K²)/K².  (8)

The incident beam enters the crystal, so γ_0 > 0. Premise (d) means γ_H < 0. The number α measures the departure from the Bragg condition and is of order χ in the range considered. Squaring (7) and dropping ε² gives

k_0²/K² = 1 + 2γ_0ε,  k_H²/K² = 1 + α + 2γ_Hε.  (9)

The homogeneous system (6) has a nonzero solution when its determinant vanishes:

(2γ_0ε − χ_0)(2γ_Hε + α − χ_0) = C²|χ_H|².  (10)

Introduce

x = 2γ_0ε − χ_0,  g = |γ_H|/γ_0,  κ = |C||χ_H|,  β = α − (1 + g)χ_0.  (11)

Since ε = (x + χ_0)/(2γ_0), one has 2γ_Hε = −g(x + χ_0). Equation (10) becomes x(β − gx) = κ², or

g x² − βx + κ² = 0.  (12)

Its roots are

x = [β ± √(β² − 4gκ²)]/(2g).  (13)

With the reduced variable y = β/(2κ√g), they read

x = (κ/√g)[y ± √(y² − 1)].  (14)

**5. Where reflection is total**

At leading order the amplitudes E_0 and E_H pass continuously through the surface. The vacuum waves have the same tangential wave vectors as the internal ones, and their normal components differ by order χ. Any additional specular wave therefore has an amplitude of order χ.

The power carried through unit surface area is proportional to the squared amplitude times the magnitude of the direction cosine. The first line of (6) reads xE_0 = Cχ_−H E_H, so |E_H/E_0| = |x|/κ. The reflected fraction of the power is

R = (|γ_H|/γ_0)|E_H/E_0|² = g|x|²/κ².  (15)

Case |y| < 1. The roots (14) are complex conjugates. The field contains the factor exp(iKεz), and a half-space admits the root that decays with depth, Im ε > 0, which is the same as Im x > 0. The product of the roots of (12) is κ²/g. For conjugate roots this product is |x|², so (15) gives R = 1. All incident power returns.

Case |y| > 1. Both roots are real. Their product κ²/g implies that the two values of (15) multiply to 1; one is below 1 and the other above. The cell-averaged power flow along N in one such wave is proportional to γ_0|E_0|² − |γ_H||E_H|² = γ_0|E_0|²(1 − R). No source lies in the depth of the crystal, so this flow must point inward and R < 1. The admitted root gives

R = [|y| − √(y² − 1)]².  (16)

At |y| = 1 the roots merge and R = 1. Total reflection thus fills the interval −1 ≤ y ≤ 1, or

−2κ√g ≤ β ≤ 2κ√g.  (17)

**6. Conversion to incidence angle**

Let θ be the glancing angle between the incident beam and the reflecting planes. Then K_0·H = −K|H| sin θ, and (8) gives

α = |H|(|H| − 2 sin θ · K)/K².  (18)

The Bragg angle is defined by K sin θ_B = |H|/2, equivalent to d sin θ_B = λ/2. Hence

α = 4 sin θ_B (sin θ_B − sin θ).  (19)

For Δθ = θ − θ_B of order χ, the linear term of (19) is

α = −2 sin 2θ_B Δθ.  (20)

The centre of the range has β = 0, so α = (1 + g)χ_0 and

Δθ_c = −(1 + g)χ_0/(2 sin 2θ_B).  (21)

This is positive because χ_0 < 0. The interval (17) has length 4κ√g in β. The shift by χ_0 does not alter this length. Division by the magnitude of the slope in (20) gives the full angular range

w = 2|C||χ_H|√g / sin 2θ_B.  (22)

Substitution of (3) and g gives the Darwin width:

**w = 2 r_e λ² |C||F_H| √(|γ_H|/γ_0) / (πV sin 2θ_B).**  (23)

The whole range lies at or above θ_B. Indeed (1 + g)/2 ≥ √g and |χ_0| ≥ |C||χ_H|, so Δθ_c ≥ w/2.

**7. Two measures for crystal perfection**

The reflection curve of a perfect crystal for a plane monochromatic wave consists of the plateau R = 1 and the flanks (16). Half height on a flank requires |y| − √(y² − 1) = 1/√2. The reciprocal of the left side is |y| + √(y² − 1) = √2. Adding the two gives |y| = 3/(2√2). Since w spans two units of y, the full width at half maximum is

w_1/2 = 3w/(2√2).  (24)

A uniform relative change e of the plane spacing, at fixed plane orientation and wavelength, changes the Bragg angle by −e tan θ_B to first order in e. This follows from d sin θ_B = λ/2. The displacement equals one Darwin width when |e| is

e_w = w/tan θ_B = 4 r_e d² |C||F_H|√g/(πV).  (25)

The last form uses sin 2θ_B tan θ_B = 2 sin²θ_B = (λ/d)²/2. For C = 1 and g = 1, e_w does not depend on wavelength within the premises.

**8. Structure factor with thermal motion**

Let n(r) be a sum of rigid, spherical atomic densities with form factor f, and let each atom have a displacement u from its site. Averaging over time multiplies the contribution of each atom to (2) by ⟨exp(−iH·u)⟩. In a harmonic crystal the component of u along H has a Gaussian distribution. With variance ⟨u²⟩ for this component, the average is

exp(−W),  W = |H|²⟨u²⟩/2.  (26)

This is the Debye–Waller factor of the amplitude, and it belongs in F_H.

For ⟨u²⟩ take an isotropic Debye spectrum with three modes per atom, the same for all atoms. Its normalised density is 3ω²/ω_D³ up to ω_D = k_BΘ/ħ. For atomic mass M at temperature T, the mean square displacement of an oscillator of frequency ω is (ħ/(2Mω)) coth(ħω/(2k_BT)). Integration over the spectrum, with coth(s/2) = 1 + 2/(exp(s) − 1), gives

⟨u²⟩ = [3ħ²/(Mk_BΘ)] [1/4 + (T/Θ)² ∫₀^(Θ/T) s ds/(exp(s) − 1)].  (27)

The cubic cell of the diamond structure, with edge a, has V = a³ and eight atoms. Four sit at the face-centred positions, and four are displaced from these by (1/4, 1/4, 1/4)a. For 333 the four face-centred phases are equal. The displacement contributes the phase factor exp(−9πi/2) = −i. Hence

F_333 = 4(1 − i) f exp(−W),  |F_333| = 4√2 f exp(−W).  (28)

**9. Numerical illustration: 333 reflection at 20 keV**

The calculation treats a model silicon crystal with an assumed cell edge a = 0.543 nm and an assumed real form factor f = 6.4 at the 333 reciprocal-lattice vector. The temperature is 300 K and the atomic mass is 28.085 amu. The Debye temperature is Θ = 645 K (compiled value, Råsander 2015). The surface is parallel to the reflecting planes, so g = 1. The electric field is normal to the plane of incidence, so C = 1.

The photon energy gives λ = hc/E = 0.06199 nm. The spacing is d = a/(3√3) = 0.1045 nm, and the Bragg angle is θ_B = 17.25°.

Equation (27) yields a root-mean-square displacement along H of 0.00648 nm. The amplitude factor is exp(−W) = 0.927, and (28) gives |F_333| = 33.6. From (3), |χ_H| = 7.23 × 10⁻⁷. The Darwin width (23) of the model crystal is

w = 2.55 µrad.

With Z = 14 electrons per atom, the forward structure factor is F_0 = 8Z = 112, which puts the centre of the range 4.26 µrad above θ_B by (21). The full width at half maximum (24) is 2.71 µrad. By (25), a relative spacing change of 8.21 × 10⁻⁶ displaces the curve by one Darwin width.